# Critical ionization frequency for drifting, diffusing electrons between absorbing plates: a numerical check

```python
"""
Result under test: electrons with diffusion coefficient D and drift speed w
between absorbing plates a distance d apart have the critical ionization
frequency nu_c = D*pi**2/d**2 + w**2/(4*D).
The density n obeys n_t = D*n_xx - w*n_x + nu*n, with n = 0 at both plates.
The example is microwave-heated nitrogen with a weak dc sweeping field.
Lengths are in cm and times in s unless a test is dimensionless.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.interpolate import BarycentricInterpolator
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jn_zeros


def critical_frequency(D, w, d):
    return D * np.pi**2 / d**2 + w**2 / (4 * D)


def chebyshev_grid(d, order=36):
    """Nodes from 0 to d and the matrix of the first derivative."""
    j = np.arange(order + 1)
    z = np.cos(np.pi * j / order)
    c = np.ones(order + 1)
    c[[0, -1]] = 2
    c *= (-1.0)**j
    G = np.outer(c, 1 / c) / (z[:, None] - z[None, :] + np.eye(order + 1))
    G -= np.diag(G.sum(axis=1))
    return d * (1 - z) / 2, -2 / d * G


def loss_modes(D, w, d):
    """Loss rates and densities from the untransformed operator."""
    x, G = chebyshev_grid(d)
    operator = (D * G @ G - w * G)[1:-1, 1:-1]
    values, vectors = np.linalg.eig(-operator)
    order = np.argsort(values.real)
    return values[order], vectors[:, order], x, G


def lowest_loss(D, w, d):
    return loss_modes(D, w, d)[0][0].real


def wall_threshold(D, w, d, mean_speed, emission_yield):
    """Threshold with finite wall density and ion-induced emission.

    The one-way flux leaving a wall is mean_speed*n/4 plus or minus half
    the net flux. All ions made in the gap are taken to reach the cathode.
    """
    x, G = chebyshev_grid(d)
    unit = np.eye(len(x))
    flux = w * unit - D * G
    operator = D * G @ G - w * G
    cathode = (flux[0] + mean_speed / 2 * unit[0]
               - 2 * emission_yield * (flux[-1] - flux[0]))
    anode = flux[-1] - mean_speed / 2 * unit[-1]
    conditions = np.array([cathode, anode])
    ends = [0, len(x) - 1]
    wall_values = -np.linalg.solve(conditions[:, ends], conditions[:, 1:-1])
    reduced = operator[1:-1, 1:-1] + operator[1:-1][:, ends] @ wall_values
    return np.min(np.linalg.eigvals(-reduced).real)


def wall_threshold_from_waves(D, w, d, mean_speed, emission_yield):
    """Same wall model, solved with the analytic wave inside the gap."""
    def mismatch(k):
        phase = np.arctan(2 * D * k / (mean_speed - w))
        n0 = np.sin(k * d + phase)
        flux0 = w * n0 / 2 + D * k * np.cos(k * d + phase)
        flux_d = np.exp(w * d / (2 * D)) * mean_speed / 2 * np.sin(phase)
        return (flux0 + mean_speed * n0 / 2
                - 2 * emission_yield * (flux_d - flux0))
    k = brentq(mismatch, 0.8 * np.pi / d, np.pi / d)
    return D * k**2 + w**2 / (4 * D)


# Rough inputs for the nitrogen example.
pressure = 5.0             # Torr
gas_temperature = 300.0    # K
gap = 1.0                  # cm
T_e = 3.0                  # eV
cross_section = 10.0       # angstrom^2
dc_field = 20.0            # V/cm
microwave_field = 250.0    # V/cm, effective rms
microwave_frequency = 2.45e9   # Hz
ionization_energy = 16.0   # eV
plate_radius = 5.0         # cm
secondary_yield = 0.01     # electrons per ion, including those that return to the cathode

torr = const.atm / 760
gas_density = pressure * torr / (const.k * gas_temperature) * 1e-6
mean_speed = 100 * np.sqrt(8 * const.e * T_e / (np.pi * const.m_e))
free_path = 1 / (gas_density * cross_section * 1e-16)
collision_rate = mean_speed / free_path
mobility = 1e4 * const.e / (const.m_e * collision_rate)
D = mobility * T_e
w = mobility * dc_field
diffusion_loss = D * np.pi**2 / gap**2
drift_loss = w**2 / (4 * D)
nu_c = critical_frequency(D, w, gap)

# Raw operator against the whole predicted set of low loss rates.
for case in [(1.0, 0.0, 1.0), (0.7, 3.0, 2.0), (2.5, -8.0, 1.5),
             (D, w, gap)]:
    rates = loss_modes(*case)[0][:3]
    Dc, wc, dc = case
    expected = [Dc * (m * np.pi / dc)**2 + wc**2 / (4 * Dc)
                for m in (1, 2, 3)]
    assert np.allclose(rates, expected, rtol=1e-6)
nu_numeric = lowest_loss(D, w, gap)

# Profile, anode share and particle balance from the numerical mode.
rates, vectors, nodes, G = loss_modes(D, w, gap)
density = np.concatenate(([0], vectors[:, 0].real, [0]))
density /= density[np.argmax(abs(density))]
fine_x = np.linspace(0, gap, 4001)
fine_density = BarycentricInterpolator(nodes, density)(fine_x)
flux = w * density - D * (G @ density)
a = w / (2 * D)
peak = gap * (1 - np.arctan(np.pi / (a * gap)) / np.pi)
anode_share = 1 / (1 + np.exp(-a * gap))
assert abs(fine_x[np.argmax(fine_density)] - peak) < 5e-4 * gap
assert abs(flux[-1] / (flux[-1] - flux[0]) - anode_share) < 1e-6
created = nu_c * simpson(fine_density, x=fine_x)
assert abs(created / (flux[-1] - flux[0]) - 1) < 1e-6

# Time evolution of a localized seed on a uniform grid.
cells = 200
h = gap / cells
size = cells - 1
uniform_operator = (D / h**2 * (np.eye(size, k=1) - 2 * np.eye(size)
                                + np.eye(size, k=-1))
                    - w / (2 * h) * (np.eye(size, k=1)
                                     - np.eye(size, k=-1)))


def follow_seed(ratio):
    dt = 0.02 / nu_c
    step = expm((uniform_operator + ratio * nu_c * np.eye(size)) * dt)
    n = np.zeros(size)
    n[cells // 4 - 1] = 1
    numbers = [1.0]
    for _ in range(500):
        n = step @ n
        numbers.append(n.sum())
    late_rate = np.log(numbers[-1] / numbers[-2]) / dt
    return np.array(numbers), late_rate, dt


below, rate_below, time_step = follow_seed(0.9)
above, rate_above, _ = follow_seed(1.1)
# The grid error in nu_c is magnified tenfold in these small differences.
assert abs(rate_below / (-0.1 * nu_c) - 1) < 0.01
assert abs(rate_above / (0.1 * nu_c) - 1) < 0.01
assert below.max() > 1

# A uniform source has a positive steady density only below threshold.
source = np.ones(size)
steady_below = np.linalg.solve(
    -uniform_operator - 0.98 * nu_c * np.eye(size), source)
steady_above = np.linalg.solve(
    -uniform_operator - 1.02 * nu_c * np.eye(size), source)
assert np.all(steady_below > 0) and steady_above.sum() < 0

# Free pulse at its starting point, from its Fourier integral.
pulse_D, pulse_w, pulse_t = 0.7, 1.3, 3.0
pulse = quad(lambda k: np.exp(-pulse_D * k**2 * pulse_t)
             * np.cos(k * pulse_w * pulse_t) / np.pi, 0, 12)[0]
pulse_formula = (np.exp(-pulse_w**2 * pulse_t / (4 * pulse_D))
                 / np.sqrt(4 * np.pi * pulse_D * pulse_t))
assert abs(pulse / pulse_formula - 1) < 1e-7

# Least threshold at fixed drift, and the field that makes the diffusion
# and drift terms of nu_c equal.
best = minimize_scalar(lambda value: lowest_loss(value, w, gap),
                       bounds=(0.3 * D, 3 * D), method="bounded",
                       options={"xatol": 1e-5 * D})
D_best = w * gap / (2 * np.pi)
assert abs(best.x / D_best - 1) < 1e-3
assert abs(best.fun / (np.pi * w / gap) - 1) < 1e-6
equal_field = 2 * np.pi * T_e / gap
found_field = brentq(lambda field: lowest_loss(D, mobility * field, gap)
                     - 2 * lowest_loss(D, 0, gap), 1, 100)
assert abs(found_field / equal_field - 1) < 1e-6

# Wall corrections by two different solutions of the same wall model.
finite_wall = wall_threshold(D, w, gap, mean_speed, 0)
with_emission = wall_threshold(D, w, gap, mean_speed, secondary_yield)
for value, emission in [(finite_wall, 0), (with_emission, secondary_yield)]:
    wave_value = wall_threshold_from_waves(D, w, gap, mean_speed, emission)
    assert abs(value / wave_value - 1) < 1e-6
assert with_emission < finite_wall < nu_c

# Particle simulation: unit collision rate and unit thermal speed.
rng = np.random.default_rng(1234)
kinetic_gap, kinetic_w = 40.0, 0.15
start_grid = np.linspace(0, kinetic_gap, 2001)
weight = np.exp(kinetic_w * start_grid / 2) * np.sin(
    np.pi * start_grid / kinetic_gap)
cumulative = np.cumsum(weight)
x = np.interp(rng.random(200000), cumulative / cumulative[-1], start_grid)
t = np.zeros_like(x)
exit_times = []
while x.size:
    flight = rng.exponential(size=x.size)
    x = x + rng.normal(size=x.size) * flight + kinetic_w * flight**2 / 2
    t = t + flight
    inside = (x > 0) & (x < kinetic_gap)
    exit_times.append(t[~inside])
    x, t = x[inside], t[inside]
exit_times = np.concatenate(exit_times)
late = exit_times[exit_times > 100] - 100
kinetic_loss = 1 / late.mean()
kinetic_ideal = critical_frequency(1, kinetic_w, kinetic_gap)
kinetic_wall = wall_threshold(1, kinetic_w, kinetic_gap,
                              np.sqrt(8 / np.pi), 0)
# The half-flux wall rule and finite free path leave an error of order 2%.
assert abs(kinetic_loss / kinetic_wall - 1) < 0.04
assert abs(kinetic_loss - kinetic_wall) < abs(kinetic_loss - kinetic_ideal)

# Sizes of effects outside the ideal model.
omega = 2 * np.pi * microwave_frequency
power = mobility * microwave_field**2
energy_rate = power / (1.5 * T_e)
energy_length = np.sqrt(D / energy_rate)
peak_field = (np.sqrt(2) * microwave_field
              * np.sqrt(1 + (omega / collision_rate)**2))
swing = 100 * const.e * peak_field * 100 / (
    const.m_e * omega * np.hypot(omega, collision_rate))
side_loss = D * (jn_zeros(0, 1)[0] / plate_radius)**2
changed_D = critical_frequency(0.8 * D, w, gap)
dc_heating = 0.5 * (dc_field / microwave_field)**2
ionization_shift = ionization_energy / T_e * dc_heating
space_charge = (const.epsilon_0 * dc_field * 100
                / (const.e * gap * 0.01) * 1e-6)
dc_energy = dc_field * w / nu_c
assert dc_energy < 4 * T_e < ionization_energy
assert max(free_path, energy_length, swing) < 0.1 * gap
assert 2 * omega > 10 * energy_rate

print("ROUGH INPUTS, NITROGEN")
print(f"pressure: {pressure:.1f} Torr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"gap: {gap:.1f} cm")
print(f"electron temperature: {T_e:.1f} eV")
print(f"collision cross-section: {cross_section:.0f} angstrom^2")
print(f"dc field: {dc_field:.0f} V/cm")
print(f"effective rms microwave field: {microwave_field:.0f} V/cm")
print(f"microwave frequency: {microwave_frequency:.2e} Hz")
print(f"ionization energy: {ionization_energy:.0f} eV")
print(f"plate radius: {plate_radius:.0f} cm")
print(f"secondary yield, returning electrons included: {secondary_yield:.2f} electrons/ion")
print("TRANSPORT AND THRESHOLD")
print(f"gas density: {gas_density:.3e} cm^-3")
print(f"mean electron speed: {mean_speed:.3e} cm/s")
print(f"mean free path: {free_path:.5f} cm")
print(f"collision frequency: {collision_rate:.3e} s^-1")
print(f"mobility: {mobility:.3e} cm^2/(V s)")
print(f"diffusion coefficient D: {D:.3e} cm^2/s")
print(f"drift speed w: {w:.3e} cm/s")
print(f"diffusion term: {diffusion_loss:.3e} s^-1")
print(f"drift term: {drift_loss:.3e} s^-1")
print(f"critical frequency, formula: {nu_c:.4e} s^-1")
print(f"critical frequency, operator: {nu_numeric:.4e} s^-1")
atomic_time = const.physical_constants["atomic unit of time"][0]
print(f"critical frequency: {nu_c * atomic_time:.3e} atomic units")
print(f"a*d = w*d/(2D): {a * gap:.3f} (no unit)")
print(f"density peak from cathode: {peak:.3f} cm")
print(f"share of loss at anode: {100 * anode_share:.1f} %")
print(f"field for equal diffusion and drift terms: {equal_field:.2f} V/cm")
print(f"D of least threshold at this w: {D_best:.3e} cm^2/s")
print(f"least threshold at this w: {np.pi * w / gap:.3e} s^-1")
print("SEED AT ONE QUARTER OF THE GAP")
print(f"peak gain at 0.9 nu_c: {below.max():.2f} (no unit)")
print(f"time of peak: {below.argmax() * time_step:.2e} s")
print(f"late rate at 0.9 nu_c: {rate_below:.3e} s^-1")
print(f"late rate at 1.1 nu_c: {rate_above:.3e} s^-1")
print("PARTICLE TEST, RATES PER COLLISION")
print(f"simulated loss: {kinetic_loss:.5f} (no unit)")
print(f"ideal-wall formula: {kinetic_ideal:.5f} (no unit)")
print(f"finite-wall model: {kinetic_wall:.5f} (no unit)")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"finite wall density: {100*(finite_wall/nu_c-1):.2f} % of nu_c")
print(f"added emission: {100*(with_emission-finite_wall)/nu_c:.2f} % of nu_c")
print(f"side-wall loss: {100 * side_loss / nu_c:.2f} % of nu_c")
print(f"D lower by 20 %: {100*(changed_D/nu_c-1):.2f} % of nu_c")
print(f"dc heating, ionization change: {100*ionization_shift:.2f} %")
print(f"energy relaxation length: {energy_length:.4f} cm")
print(f"energy relaxation rate: {energy_rate:.2e} s^-1")
print(f"microwave swing amplitude: {swing:.5f} cm")
print(f"space-charge density scale: {space_charge:.2e} cm^-3")
print(f"dc energy per ionization: {dc_energy:.2f} eV")
print(f"dc energy limit 4T, plates without emission: {4 * T_e:.1f} eV")
print(f"microwave energy per ionization: {power / nu_c:.0f} eV")
print("finished without a failed check")
```

It prints:

```
ROUGH INPUTS, NITROGEN
pressure: 5.0 Torr
gas temperature: 300 K
gap: 1.0 cm
electron temperature: 3.0 eV
collision cross-section: 10 angstrom^2
dc field: 20 V/cm
effective rms microwave field: 250 V/cm
microwave frequency: 2.45e+09 Hz
ionization energy: 16 eV
plate radius: 5 cm
secondary yield, returning electrons included: 0.01 electrons/ion
TRANSPORT AND THRESHOLD
gas density: 1.609e+17 cm^-3
mean electron speed: 1.159e+08 cm/s
mean free path: 0.00621 cm
collision frequency: 1.866e+10 s^-1
mobility: 9.428e+04 cm^2/(V s)
diffusion coefficient D: 2.828e+05 cm^2/s
drift speed w: 1.886e+06 cm/s
diffusion term: 2.791e+06 s^-1
drift term: 3.143e+06 s^-1
critical frequency, formula: 5.9341e+06 s^-1
critical frequency, operator: 5.9341e+06 s^-1
critical frequency: 1.435e-10 atomic units
a*d = w*d/(2D): 3.333 (no unit)
density peak from cathode: 0.759 cm
share of loss at anode: 96.6 %
field for equal diffusion and drift terms: 18.85 V/cm
D of least threshold at this w: 3.001e+05 cm^2/s
least threshold at this w: 5.924e+06 s^-1
SEED AT ONE QUARTER OF THE GAP
peak gain at 0.9 nu_c: 2.05 (no unit)
time of peak: 3.34e-07 s
late rate at 0.9 nu_c: -5.932e+05 s^-1
late rate at 1.1 nu_c: 5.936e+05 s^-1
PARTICLE TEST, RATES PER COLLISION
simulated loss: 0.01086 (no unit)
ideal-wall formula: 0.01179 (no unit)
finite-wall model: 0.01108 (no unit)
NEGLECTED EFFECTS IN THE EXAMPLE
finite wall density: -0.91 % of nu_c
added emission: -0.26 % of nu_c
side-wall loss: 1.10 % of nu_c
D lower by 20 %: 3.83 % of nu_c
dc heating, ionization change: 1.71 %
energy relaxation length: 0.0147 cm
energy relaxation rate: 1.31e+09 s^-1
microwave swing amplitude: 0.00217 cm
space-charge density scale: 1.11e+07 cm^-3
dc energy per ionization: 6.36 eV
dc energy limit 4T, plates without emission: 12.0 eV
microwave energy per ionization: 993 eV
finished without a failed check
```
